# Does coexisting ferroelectric and magnetic order imply strong magnetoelectric coupling?

**Q:** I have a crystal that is ferroelectric and ferromagnetic at the same temperature. Both orders live in one lattice, so they must be strongly coupled. I expect a voltage that reverses the polarization $P$ to reverse the magnetization $M$ as well.

**A:** Let us first separate two claims. One concerns small changes: how much does $P$ move when a magnetic field $H$ is applied? The measure is the linear magnetoelectric coefficient
$$\alpha=\frac{\partial P}{\partial H}.$$
The other concerns reversal: does switching one order switch the other? Neither follows from coexistence.

Suppose the free energy density is a sum, $f=f_e(P)+f_m(M)$. Let $f_e$ have minima at $P=\pm P_0$ and $f_m$ minima at $M=\pm M_0$. Both orders are present. A magnetic field adds $-\mu_0HM$, which does not contain $P$, so the condition $\partial f/\partial P=0$ is unchanged and $\alpha=0$. This one consistent case disproves the implication.

**Q:** That sum looks artificial. The atoms that move to make $P$ are neighbours of the atoms that carry the spins.

**A:** Yes, so some coupling is to be expected, and the question becomes its form and size. Take a parent phase that is nonpolar, has inversion symmetry and has no magnetic order. Its free energy, expanded in $P$ and $M$, must respect two operations. Inversion changes the sign of $P$ but not of $M$. Time reversal changes the sign of $M$ but not of $P$. The product $PM$ changes sign under either and is forbidden. So are $P^2M$ and $PM^2$. For uniform order along one polar and one magnetic axis, the lowest allowed coupling is $P^2M^2$.

This restriction leaves out terms with gradients of $M$, terms that depend on the direction of $M$ relative to $P$, and terms that involve a further order, such as a staggered magnetization.

**Q:** What would $P^2M^2$ mean in terms of atoms?

**A:** Consider a perovskite in which Bi, with its lone electron pair, drives the polar distortion, while Ni and Mn carry the spins. The exchange between neighbouring spins passes through the oxygen between them. If the distortion shifts that oxygen relative to the magnetic ions, the exchange changes.

Put two magnetic ions at $\pm d\,\mathbf e_i$ and the oxygen at $\mathbf u$. The vectors from oxygen to the ions are
$$\mathbf r_1=d\mathbf e_i-\mathbf u,\qquad \mathbf r_2=-d\mathbf e_i-\mathbf u .$$
I assume a rough hopping law: the exchange is proportional to $(\hat{\mathbf r}_1\cdot\hat{\mathbf r}_2)^2(r_1r_2)^{-7}$. The first factor describes bending and the second stretching. Write $x=u^2/d^2$ and $w_i=u_i^2/d^2$. Then
$$\mathbf r_1\cdot\mathbf r_2=-d^2(1-x),\qquad \frac{r_1^2r_2^2}{d^4}=(1+x)^2-4w_i .$$
The squared cosine supplies one inverse power of $r_1^2r_2^2$, and the stretching factor supplies another $7/2$. To first order in $x$ and $w_i$,
$$\frac{J_i}{J_0}=(1-x)^2\left[(1+x)^2-4w_i\right]^{-9/2}\approx(1-2x)(1-9x+18w_i)\approx1-11x+18w_i .$$
Averaging over the three bond axes replaces $w_i$ by $x/3$, because $w_1+w_2+w_3=x$. The average is $1-11x+6x=1-5x$.

Let $u$ now denote the shift at $P=P_0$, and let the shift grow in proportion to $P$. The exchange energy per magnetic site becomes
$$K(P)=K_0\left(1+\lambda\frac{P^2}{P_0^2}\right),\qquad \lambda=-\frac{5u^2}{d^2}.$$
With $u=0.010$ nm and $d=0.195$ nm, $\lambda=-5(0.010/0.195)^2=-1.3\%$. The full bond expression, for a shift along a cube diagonal, also gives $-1.3\%$.

**Q:** So different ions make the coupling weak?

**A:** They permit it to be weak. The Bi displacement can produce much of $P$ while the magnetic ions and their oxygen shift less relative to each other. In the example the shift is not negligible: with nominal ionic charges, $u=0.010$ nm alone supplies about 8 of the 20 µC/cm² used below. But what enters the energy is $\lambda$, not a list of ions. If the same distortion strongly altered the exchange path, $\lambda$ would be large even though different ions drove the two orders.

**Q:** Then put this $\lambda$ into a free energy and show me what it does.

**A:** I take a single domain at fixed strain, with spins that point up or down along one axis and are treated in mean field. There are $n$ magnetic sites per volume, each of moment $\mu$, and $M=n\mu m$ with $-1<m<1$. With $B=\mu_0H$, where $H$ is the field inside the sample,
$$f=\frac a2P^2+\frac b4P^4-EP+n\left[-\frac12K(P)m^2-kT\,s(m)-\mu Bm\right].$$
The spin entropy in units of $k$ is
$$s(m)=-\frac{1+m}{2}\ln\frac{1+m}{2}-\frac{1-m}{2}\ln\frac{1-m}{2},\qquad \frac{ds}{dm}=-\operatorname{artanh}m .$$

The constants $a$ and $b$ follow from the ferroelectric without magnetism. Its minimum obeys $a+bP_0^2=0$. Its curvature there is $a+3bP_0^2=2bP_0^2$, which must equal $1/(\varepsilon_0\chi)$, with $\chi$ the electric susceptibility. Hence
$$b=\frac{1}{2\varepsilon_0\chi P_0^2},\qquad a=-\frac{1}{2\varepsilon_0\chi}.$$

Setting the derivatives of $f$ to zero, and using $dK/dP=2\lambda K_0P/P_0^2$, gives
$$P\left(a+bP^2-\frac{n\lambda K_0m^2}{P_0^2}\right)=E,\qquad m=\tanh\frac{K(P)m+\mu B}{kT}.$$
At zero fields and nonzero $P$, the bracket vanishes. Dividing by $b$ yields
$$P^2=P_0^2+2\varepsilon_0\chi n\lambda K_0m^2 .$$
Magnetic order therefore shifts $P$ a little; it does not create it. For small $m$ the hyperbolic tangent becomes its argument, so the magnetic transition in the polar state lies at $kT_m=(1+\lambda)K_0$.

**Q:** How large are these shifts?

**A:** I use round values in the rough regime of Bi$_2$NiMnO$_6$: $P_0=20$ µC/cm², $\chi=100$, $K_0/k=140$ K, $\mu=2.5$ Bohr magnetons, a cell edge of 0.39 nm with one magnetic site per cell, and a temperature of use of 100 K.

The magnetic transition moves from 140 K to $140(1-0.013)=138$ K, with $P_0$ and $\chi$ held fixed. At 100 K the magnetic equation gives $m=0.805$, a well-developed order.

For the polarization, the depth of the ferroelectric well per site is convenient:
$$W=\frac{bP_0^4}{4n}=\frac{P_0^2}{8\varepsilon_0\chi n}=2.09\ \text{meV}.$$
In terms of $W$, the equilibrium result reads $P^2/P_0^2=1+\lambda K_0m^2/(4W)$. The output lists $K_0m^2/2=3.91$ meV, so
$$\frac{P^2}{P_0^2}=1-\frac{0.01315\times7.81}{4\times2.09}=0.988 .$$
The square root is 0.994: magnetism lowers $P$ by 0.6%, to 19.9 µC/cm². The coupling energy, $-\lambda K_0P^2m^2/(2P_0^2)=0.05$ meV per site, is small beside both 2.09 and 3.91 meV.

**Q:** Equilibrium shifts are one thing. I want to control $M$ with a field. What is $\alpha$?

**A:** We linearize the two equilibrium conditions. The second derivatives of $f$ are
$$f_{PP}=a+3bP^2-\frac{n\lambda K_0m^2}{P_0^2}=2bP^2,$$
where the last step uses the zero-field condition, and
$$f_{mm}=n\left[\frac{kT}{1-m^2}-K(P)\right],\qquad g=f_{Pm}=-\frac{2n\lambda K_0Pm}{P_0^2}.$$
Small field changes then obey
$$f_{PP}\,dP+g\,dm=dE,\qquad g\,dP+f_{mm}\,dm=n\mu\,dB .$$
Solving the pair, with $\Delta=f_{PP}f_{mm}-g^2$, gives
$$dP=\frac{f_{mm}\,dE-gn\mu\,dB}{\Delta},\qquad dm=\frac{f_{PP}n\mu\,dB-g\,dE}{\Delta}.$$
Since $dB=\mu_0\,dH$ and $dM=n\mu\,dm$,
$$\alpha=\frac{\partial P}{\partial H}=\mu_0\frac{\partial M}{\partial E}=-\frac{\mu_0n\mu g}{\Delta}.$$
The same number describes magnetic control of $P$ and electric control of $M$. It is proportional to $g$, hence to $\lambda Pm$ in the numerator. It changes sign when either order is reversed alone, so equal volumes of opposite ferroelectric domains with the same $M$ cancel in the average.

**Q:** I remember an inequality relating $\alpha$ to the electric and magnetic susceptibilities. Both are large in a material with two orders. Does that not make $\alpha$ large?

**A:** The inequality is a ceiling. A stable minimum needs $f_{PP}>0$, $f_{mm}>0$ and $\Delta>0$. From the solutions above,
$$\frac{\partial P}{\partial E}=\frac{f_{mm}}{\Delta},\qquad \mu_0\frac{\partial M}{\partial H}=\frac{\mu_0^2n^2\mu^2f_{PP}}{\Delta}.$$
Call the square root of their product $\alpha_{\max}$. Then
$$\alpha_{\max}=\frac{\mu_0n\mu\sqrt{f_{PP}f_{mm}}}{\Delta},\qquad r=\frac{\alpha}{\alpha_{\max}}=-\frac{g}{\sqrt{f_{PP}f_{mm}}}.$$
The condition $\Delta>0$ says $|r|<1$. It sets no lower limit on $|r|$; for $\lambda=0$ we have $r=0$, however large the two susceptibilities are.

To evaluate $r$, express the derivatives as energies per site. Using $2bP^2=P^2/(\varepsilon_0\chi P_0^2)$ and the definition of $W$,
$$r=\frac{2\lambda K_0m}{\sqrt{8WS}},\qquad S=\frac{kT}{1-m^2}-K(P).$$
With $k=0.08617$ meV/K, $K_0=k\times140\ \text{K}=12.06$ meV and $kT=k\times100\ \text{K}=8.62$ meV. With $K(P)=11.91$ meV,
$$S=\frac{8.62}{1-0.648}-11.91\approx12.6\ \text{meV},$$
$$r\approx\frac{2(-0.01315)(12.06)(0.805)}{\sqrt{8\times2.09\times12.6}}\approx-0.018 .$$
The ceiling is 2530 ps/m, built from a single-domain longitudinal magnetic susceptibility of only 0.006, and $\alpha=-0.0176\times2530\approx-45$ ps/m. Small changes of the magnetic field and of the electric field, each followed by a new free-energy minimization, give this same value. The negative sign means that, in this state with $P$ and $M$ both positive, a field which increases $M$ decreases $P$, because $\lambda<0$.

**Q:** Is 45 ps/m small? It depends on what one compares it with.

**A:** It does. Cr$_2$O$_3$, a familiar magnetoelectric, has a coefficient of roughly a few ps/m, so the model value is not small on that scale. It is small against its own ceiling, and its effect on the existing orders is small:

- A field of 1 T changes $P$ by $-0.0034$ µC/cm², or $-0.017\%$. The linear estimate $\alpha B/\mu_0$ gives $-0.0035$ µC/cm²; the difference is the nonlinearity of the response.
- A field of 0.1 MV/cm changes $M$ by $-0.11\%$.

The result is sensitive to the bond distortion. Doubling $u$ at fixed $P_0$ makes $\lambda$ four times as large, but $\alpha$ goes to $-220$ ps/m, about five times its former value. The extra increase comes mainly from $S$: weaker exchange brings the magnetic transition closer to the fixed 100 K, and the magnetization becomes easier to change.

**Q:** Then I can operate just below the magnetic transition and make the coupling strong.

**A:** You can make $\alpha$ large that way, but a large response need not mean a large coupling fraction. Close to the transition, expand $\operatorname{artanh}m=Km/(kT)$ to get $1+m^2/3\approx K/(kT)$, or $kT\approx K(1-m^2/3)$. Therefore
$$S\approx K\left(1-\frac{m^2}{3}\right)(1+m^2)-K\approx\frac23Km^2 .$$
In $\alpha$, the numerator falls as $m$ while $S$ falls as $m^2$, so $\alpha$ grows as $1/m$ in mean field. In $r$, the factors of $m$ cancel. To leading order in $\lambda$, with $K\approx K_0$,
$$r\to\frac{2\lambda K_0m}{\sqrt{8W(2K_0m^2/3)}}=\lambda\sqrt{\frac{3K_0}{4W}} .$$
With $W$ held at its 100 K value this is $-0.01315\sqrt{36.2/8.36}\approx-0.027$. The coefficient diverges because the magnet is soft; the fraction of the ceiling stays near 3%. Above the transition $m=0$, so the linear coefficient vanishes in this model.

**Q:** Fine, the linear response is modest. But reversal is a large change. When $P$ passes through zero, surely $M$ is dragged along?

**A:** First find the field that reverses a uniform $P$. Neglecting $\lambda$, the equation of state is $E=aP+bP^3$. The starting state disappears where $a+3bP^2=0$, at $|P|=P_0/\sqrt3$. Substitution gives
$$E_c=bP_0^3\left(\frac1{\sqrt3}-\frac1{3\sqrt3}\right)=\frac{P_0}{3\sqrt3\,\varepsilon_0\chi}=0.435\ \text{MV/cm}.$$

Now apply $-1$ MV/cm and let both orders relax. The polarization moves down the slope of $f$, and the spins follow
$$\frac{dm}{dt}=\frac1\tau\left[\tanh\frac{K(P)m}{kT}-m\right]$$
with relaxation time $\tau$ and no magnetic field. At $m=0$ the right side is zero, whatever $P$ is doing. A positive $m$ therefore cannot cross to negative values in this deterministic model. It would decay toward zero while $kT>K(P)$, but here $kT$ stays below $K(P)$ throughout, so $m$ only follows a slightly shifting nonzero value.

After the pulse is removed, $(P/P_0,m)$ has gone from $(0.994,0.805)$ to $(-0.994,0.805)$. This holds for two spin relaxation rates a hundredfold apart. With the faster spins, $m$ varies between 0.798 and 0.814 on the way. It rises as $P$ passes zero, because the exchange returns to $K_0$, and dips when the field drives $|P|$ beyond its zero-field value.

The reverse experiment behaves likewise. A pulse of $-20$ T takes the state to $(0.994,-0.805)$: $M$ reverses and $P$ does not. The field is this large because the uniform two-state model reverses only near 8.5 T; a real sample reverses through domains or rotation at much lower fields.

**Q:** Could your relaxation equations be unable to show a joint reversal at all?

**A:** Add the forbidden term $-0.2K_0(P/P_0)m$ per site by hand. The same electric pulse then ends at $(-1.106,-0.918)$, with both signs reversed. So the equations can show it, provided the term is strong enough to overcome the magnetic barrier; with $0.05K_0$ in place of $0.2K_0$, $P$ reverses and $M$ does not. The allowed coupling does not produce it, because $P^2M^2$ gives the states $(\pm P,\pm M)$ equal energy for all four sign choices. Making $\lambda$ larger changes the magnitudes but does not select a sign. It can, however, erase $M$: at $\lambda=-0.2$ the same pulse drives $K(P)$ below $kT$, $m$ collapses almost to zero, and a stray field of 1 mT then decides the sign with which it returns.

**Q:** How much of this may I carry over to real Bi$_2$NiMnO$_6$?

**A:** The ordering temperatures, roughly 140 K for magnetism and 485 K for ferroelectricity, place the example in its regime. The value $P_0=20$ µC/cm² is an estimate from the bulk structure, and thin films have shown several times less. This matters: at fixed $\lambda$ and $\chi$, $\alpha$ scales roughly as $1/P_0$, and $P_0=5$ µC/cm² gives $\alpha\approx-200$ ps/m, $r\approx-0.07$ and a magnetic shift of $P$ of about 10%. The values of $\chi$ and $u$ are round choices, and $\alpha=-45$ ps/m is not a prediction for the compound. The straight-bond assumption can strongly affect $\lambda$. As a trial, I bent every bond to 160° by moving its oxygen, in either sense, along a diagonal of the plane across the bond. The same exchange law then gives $-1.0\%$ to $-0.02\%$ for the five shift directions tried. Scaling $\alpha$ in proportion leaves between about 34 and less than 1 ps/m in magnitude. This pattern is not a rotation of rigid octahedra, so the range shows sensitivity to bending and does not set bounds for the compound. Bending need not weaken the coupling: a 160° bend in the pattern of a rigid rotation about the cube diagonal gives $-1.35\%$ for a shift along that diagonal. Real films also switch through domains, so the uniform $E_c$ is not their measured coercive field. The 1 MV/cm pulse is half of a rough breakdown field of 2 MV/cm.

**Q:** And the couplings you left out? One of them might restore my belief.

**A:** Strain is a serious competitor to the direct effect. A rough magnetostrictive strain of $10^{-5}$ times a rough piezoelectric coefficient of 5 C/m² gives 0.005 µC/cm², somewhat more than the direct change at 1 T. Even if the two add, the change is below 0.01 µC/cm², or 0.05% of $P$. A layered composite can be designed to use strain far better; this estimate does not cover it.

Magnetic anisotropy, taken as $10^5$ J/m³, is 0.04 meV per site, comparable to the coupling energy. It sets the direction of $M$. If switching rotates the polar axis instead of reversing $P$ along it, the preferred magnetic axis may rotate too. My one-axis model cannot describe that. Such an anisotropy is even in $M$, so it gives $M$ and $-M$ equal energy. The path can still matter: if the preferred axis turns smoothly through 180°, and slowly compared with the relaxation of $M$, then $M$ can follow it and end reversed. The one-axis result therefore does not exclude reversal by rotation.

Three further corrections do not change the conclusion for this one-axis example. Replacing two-state spins by spin 1 or 3/2, at the same moment and ordering scale, changes $\alpha$ by about 2% at 100 K. That closeness is particular to this temperature: at 50 K $|\alpha|$ grows by a factor of 1.6 to 2.2, and even at 100 K $|r|$ rises from 1.8% to 2.1–2.3% and the magnetic shift of $P$ from 0.6% to nearly 1%. All of these remain small. The demagnetizing field can reach 0.4 T in a thin plate magnetized along its normal, so the applied field can differ appreciably from the internal field used here. Ordinary cooling matters when you look for coupling in data: with $P_0\propto\sqrt{485\ \text{K}-T}$, $P_0$ falls by 5% between 100 K and 138 K, about eight times the 0.6% magnetic shift.

**Q:** So if someone shows me a ferroelectric loop and a magnetic loop from the same crystal, what should I ask for next?

**A:** Ask for a cross-measurement: $P$ against magnetic field, or $M$ against electric field, in a sample whose domain state is known. For a claim of switching, ask for the sign of $M$ before and after an electric pulse in zero magnetic field. A steady field opposed to $M$ can mislead: if it is almost strong enough to reverse $M$ alone, a pulse that briefly weakens the exchange can set off the reversal, although $P$ does not select the sign of $M$. Once leakage and magnetic impurities have been ruled out, the two loops establish two orders. The cross-measurement tells you how much one responds to the other. The numerical output below gives the corresponding values for the model.

## Computed values

```
INPUTS (round, rough Bi2NiMnO6 regime)
Uncoupled polarization P0: 20.0 uC/cm2
Electric susceptibility: 100 (dimensionless)
Nonpolar magnetic ordering temperature: 140 K
Ferroelectric ordering temperature: 485 K
Temperature of use: 100 K
Moment per magnetic site: 2.50 Bohr magnetons
Cell edge: 0.390 nm; bond d: 0.195 nm
Relative oxygen shift u: 0.010 nm
COUPLING AND EQUILIBRIUM
Exchange change lambda: -1.315 %
Explicit-bond exchange change, shift along 111: -1.309 %
Magnetic ordering temperature in polar state: 138.16 K
Reduced magnetization m: 0.8048
Coupled equilibrium polarization: 19.877 uC/cm2
Polarization change due to magnetism: -0.616 %
Ferroelectric well depth: 2.091 meV/site
Exchange energy size: 3.907 meV/site
Coupling energy: 0.0507 meV/site
LINEAR RESPONSE
Alpha magnitude, lambda=0: 0.000 ps/m
Alpha from formula: -44.519 ps/m
Alpha from changed magnetic field: -44.519 ps/m
Alpha from changed electric field: -44.519 ps/m
Stability ceiling: 2526.4 ps/m
Magnitude of alpha / ceiling: 1.762 %
Alpha if u is doubled: -220.47 ps/m
Polarization change by 1 T: -0.00339 uC/cm2
Relative polarization change by 1 T: -0.01708 %
Relative M change by 0.1 MV/cm: -0.10835 %
SWITCHING (final p,m; dimensionless)
Initial state: 0.9938, 0.8048
Uncoupled electric coercive field: 0.435 MV/cm
After -1.0 MV/cm: -0.9938, 0.8048
Range of m in electric pulse: 0.7977 to 0.8144
After -20 T: 0.9938, -0.8048
Artificial PM control: -1.1061, -0.9176
NEGLECTED EFFECTS (rough sizes)
Alpha for spin 1: -45.28 ps/m
Alpha for spin 3/2: -45.24 ps/m
Lambda range with 160-degree bonds: -1.01 to -0.02 %
Strain-mediated polarization: 0.0050 uC/cm2
Magnetic anisotropy: 0.0370 meV/site
Maximum demagnetizing field: 0.395 T
P0 drift from use to magnetic transition: -5.09 %
Electric pulse / rough breakdown: 0.50
```
